# Why the dipole of a unit cell is not the polarization

A ferroelectric film between two ideal metal electrodes is switched by a voltage pulse, and the electrodes are short-circuited before and after it. The negative ions move through a fraction of a lattice spacing, and a charge flows through the external wire. Divided by the electrode area, this charge is the change of polarization. It seems natural to predict it by drawing a unit cell, multiplying charge by position inside it, and dividing the dipole by the cell volume.

## The belief and its appeal

The belief is that bulk polarization is the dipole moment of a unit cell per volume, so that the periodic charge density suffices to compute it. It is correct for one kind of crystal: separated neutral molecules with no charge between them and no electron transfer from one to another. Any cell that keeps the molecule whole then gives the same dipole. In an ionic or covalent crystal there is no such privileged cell.

Take a chain along $x$ with repeat $a$, one chain per cross-section $A$. Let $\rho(x)$ be its charge per length, periodic and neutral over a repeat. The cell beginning at $x_0$ gives

$$P_{\rm cell}(x_0)=\frac{1}{aA}\int_{x_0}^{x_0+a}x\,\rho(x)\,dx .$$

Differentiating the limits, and using $\rho(x_0+a)=\rho(x_0)$,

$$\frac{dP_{\rm cell}}{dx_0}=\frac{(x_0+a)\rho(x_0)-x_0\rho(x_0)}{aA}=\frac{\rho(x_0)}{A}.$$

The result changes wherever the cut passes through charge. Averaging over cuts does not rescue it. With $x=x_0+s$, neutrality removes the term in $x_0$, and

$$\frac1a\int_0^a P_{\rm cell}\,dx_0=\frac{1}{a^2A}\int_0^a s\left[\int_0^a\rho(x_0+s)\,dx_0\right]ds=0 ,$$

because the bracket is the charge of a full repeat. The average is zero for every neutral periodic density, polar or not.

Electrostatics does not help either. The relation $\partial P/\partial x=-\rho/A$ fixes a local polarization up to a constant, and the constant is the macroscopic part that we want.

## What the wire measures

Let $J(x,t)$ be the current along one chain. In zero macroscopic field, the change of polarization is the time integral of the cell-averaged current density:

$$\frac{dP}{dt}=\frac{1}{aA}\int_{x_0}^{x_0+a}J\,dx .$$

Compare this with the cell dipole. Charge conservation, $\partial_t\rho=-\partial_xJ$, and integration by parts give

$$\frac{d}{dt}\int_{x_0}^{x_0+a}x\rho\,dx=-\big[xJ\big]_{x_0}^{x_0+a}+\int_{x_0}^{x_0+a}J\,dx=-aJ(x_0)+\int_{x_0}^{x_0+a}J\,dx .$$

Therefore

$$\Delta P=\Delta P_{\rm cell}+\frac1A\int J(x_0,t)\,dt. \tag{1}$$

Even with one cell kept throughout, the cell dipole misses the charge that crosses its boundary. The densities before and after do not reveal that charge: an equal current through every boundary leaves no accumulation.

## A chain in which the current can be followed

Place a cation with core charge $+2e$ at $Ra$, with $R$ an integer, and an anion with a neutral rigid core at $Ra+b$, where $b=a/2+u$. Here $e>0$. Each cell has two electrons, paired in one filled band. Each site has one real, symmetric orbital. As an idealization, different orbitals do not overlap in space, although electrons hop between them; sideways offsets let an anion pass a cation. Position is then diagonal in the orbitals.

The on-site energies are $+\Delta$ (cation) and $-\Delta$ (anion), with $\Delta>0$. Between the cation in cell 0 and the anion in cell $R$, at separation $z_R=Ra+b$, the hopping is $t(z)=T_0e^{-z^2/2S^2}$. For Bloch amplitudes $c=(c_A,c_B)$ that are periodic in $k$,

$$H(k)=\begin{pmatrix}\Delta&h\\h^*&-\Delta\end{pmatrix},\qquad h(k)=\sum_R t(z_R)e^{ikRa}.$$

The energies are $\pm\sqrt{\Delta^2+|h|^2}$, so the gap is at least $2\Delta$ for every $u$.

The velocity operator $i[H,x]/\hbar$ multiplies each hop by its length:

$$V_{AB}=\frac i\hbar\sum_R(Ra+b)\,t(z_R)e^{ikRa}=\frac1\hbar\partial_kH_{AB}+\frac i\hbar H_{AB}\,b .$$

The last term is the $AB$ element of $i[H,\tau]/\hbar$, with $\tau={\rm diag}(0,b)$. The moving anion also carries its electrons, adding $|c_B|^2\dot b$. Since

$$\frac{d}{dt}\langle\tau\rangle=\frac i\hbar\langle[H,\tau]\rangle+|c_B|^2\dot b,$$

the electron velocity is

$$v=\frac1\hbar\langle\partial_kH\rangle+\frac{d}{dt}\big(b|c_B|^2\big). \tag{2}$$

The second term is the changing dipole inside a cell. The first weights each hop by $Ra$, the number of cell boundaries crossed times $a$. While the anion stays inside its cell, this is the boundary current of equation (1); an anion that leaves the cell also carries charge across the boundary.

## The boundary current is a Berry phase

Let the anion move slowly. Write $|0\rangle$ for the instantaneous filled state at $k$, $|m\rangle$ for an empty one, and

$$|\psi\rangle=e^{-i\theta}\Big(|0\rangle+\sum_m\alpha_m|m\rangle\Big),$$

with $\alpha_m$ of first order in the speed. Insert this in $i\hbar\partial_t|\psi\rangle=H|\psi\rangle$ and project on $|m\rangle$. To first order $\hbar\dot\theta\,\alpha_m=E_0\alpha_m$, so

$$E_0\alpha_m+i\hbar\langle m|\partial_t0\rangle=E_m\alpha_m
\quad\Rightarrow\quad
\alpha_m=\frac{i\hbar\langle m|\partial_t0\rangle}{E_m-E_0}.$$

This needs a gap and a motion slow on the scale $\hbar/(E_m-E_0)$. Differentiating $H|0\rangle=E_0|0\rangle$ with respect to $k$ and projecting on $|m\rangle$ gives $\langle m|\partial_kH|0\rangle=(E_0-E_m)\langle m|\partial_k0\rangle$. The energy denominators cancel:

$$\frac1\hbar\langle\partial_kH\rangle=\frac1\hbar\partial_kE_0-i\sum_m\langle\partial_k0|m\rangle\langle m|\partial_t0\rangle+{\rm c.c.}$$

The sum may be extended to $m=0$: both factors are then imaginary, their product is real, and $-i$ times a real number cancels against its conjugate. Completeness gives

$$\frac1\hbar\langle\partial_kH\rangle=\frac1\hbar\partial_kE_0+i\langle\partial_t0|\partial_k0\rangle-i\langle\partial_k0|\partial_t0\rangle$$
$$=\frac1\hbar\partial_kE_0+\partial_t\big(i\langle0|\partial_k0\rangle\big)-\partial_k\big(i\langle0|\partial_t0\rangle\big).$$

The mixed second derivatives cancel in the last line. Averaged over the Brillouin zone, the $k$-derivatives of periodic functions vanish. With $n_B$ the zone average of $|c_B|^2$, equation (2) integrates to $\Delta\bar x$, where

$$\bar x=n_Bb+\xi,\qquad \xi=\frac{a}{2\pi}\oint i\langle c|\partial_kc\rangle\,dk. \tag{3}$$

The cation cores sit at $Ra$ and add nothing in cell 0, so

$$P=-\frac{2e}{aA}\,\bar x. \tag{4}$$

Here $n_Bb$ gives the dipole of the cation–anion cell, and $\xi$ records the charge that has crossed its boundaries.

The general form has the same content. Let $u_k=e^{-ikx}\psi_k$, with $\psi_k$ normalized on a cell and periodic in $k$, and let $w=(a/2\pi)\oint\psi_kdk$ be the Wannier function. Since $xe^{ikx}=-i\partial_ke^{ikx}$, integration by parts gives $xw=(a/2\pi)\oint e^{ikx}\,i\partial_ku_k\,dk$. Functions of Bloch form at different $k$ are orthogonal, so only equal $k$ contribute to the product with $w$:

$$\langle w|x|w\rangle=\frac{a}{2\pi}\oint i\langle u_k|\partial_ku_k\rangle dk .$$

For our orbitals $i\partial_k$ acts on the factor $e^{-ik(x-Ra)}$ to give the site position, and on $c$ to give $\xi$. Thus $\bar x$ is the Wannier centre.

## Why a quantum remains

Multiply $c(k)$ by $e^{i\theta(k)}$, which changes no physical state. Then $i\langle c|\partial_kc\rangle$ changes by $-\theta'(k)$. Periodicity allows $\theta$ to advance by $2\pi n$ across the zone, so $\bar x$ changes by $-na$ and $P$ by $2ne/A$. A single gapped state therefore defines $P$ modulo $2e/A$.

In three dimensions, moving one electron's Wannier centre by a lattice vector $\mathbf R$ changes $P$ by $e\mathbf R/\Omega$ in magnitude, with $\Omega$ the cell volume. Spin pairing doubles the step. Reassigning a core of charge $Ze$ to another cell shifts $P$ by $Ze\mathbf R/\Omega$, so the doubled quantum $2e\mathbf R/\Omega$ applies when all core charges are even, as here.

A surface selects a branch. Build a neutral finite chain from $N$ cells with $N$ electron pairs. One more interior cell adds a core and a Wannier pair, while the ends keep their structure, so the dipole grows by $aAP$. If each cell begins with its anion instead of its cation, the pair sits at $\bar x-a$ and the added dipole rises by $2ea$. The surfaces have exchanged an integer charge, and $P$ has moved by one quantum.

## One density, two polarizations

Keep all atoms at the symmetric positions, $b=a/2$, but take the hoppings once from $+u_0$ and once from $-u_0$. Since $z_R(-u_0)=-z_{-R-1}(u_0)$ and $t$ is even,

$$h(k;-u_0)=e^{-ika}h^*(k;u_0). \tag{5}$$

The lower eigenvector has anion weight

$$|c_B|^2=\frac12\left(1+\frac{\Delta}{\sqrt{\Delta^2+|h|^2}}\right),$$

which depends on $|h|$ alone. The site occupations agree and, without orbital overlap, so does the density at every point.

The phase term differs. This weight exceeds one half, so $c_B$ can be chosen real and positive. Then $c_A=-|c_A|e^{i\chi}$ with $\chi=\arg h$, and

$$\xi=-\frac{a}{2\pi}\oint|c_A|^2\chi'(k)\,dk. \tag{6}$$

Equation (5) replaces $\chi'$ by $-a-\chi'$. With $n_A=1-n_B$, this gives $\xi(-u_0)=an_A-\xi(u_0)$. The two centres $n_Ba/2+\xi$ add up to $a$: they are mirror images about the anion, and in general not equivalent modulo $a$.

For large $\Delta$ the reason is visible. Then $|c_A|^2\approx|h|^2/4\Delta^2$, and the zone average of $|h|^2\chi'={\rm Im}(h^*\partial_kh)$ is $\sum_RRa\,t(z_R)^2$, so

$$\xi\approx-\frac{a}{4\Delta^2}\sum_RR\,t(z_R)^2 .$$

The leading term, $R=-1$, is the hop from an anion to the cation on its right, in the next cell. Stronger bonding to the right moves electrons right. The occupations record how much charge sits on cations, but not from which anion it came.

This does not contradict the Hohenberg–Kohn theorem. For a fixed kinetic operator and interaction, a local potential and zero macroscopic field, the ground-state density determines the potential up to a constant, and through the wavefunctions of an insulator it determines $P$ implicitly, modulo the quantum. The two states here belong to different hopping Hamiltonians. What fails is the reading of $P$ from the density as a moment.

## Numbers for a switching oxide

Take $a=0.25$ nm, $A=0.13$ nm², $u_0=0.05$ nm, $\Delta=2.7$ eV, $T_0=2.5$ eV and $S=0.10$ nm. These are rough values in the regime of the polar oxygen sublattice of ferroelectric HfO₂. The gap at $u_0$ is 6.0 eV, and the quantum $2e/A$ is 246.5 μC/cm². This is the quantum of the model chain. The 12-atom cell of polar HfO₂ holds two such chains, with cross-section about $2A$, so its spin-paired quantum is roughly half as large, about 120 μC/cm².

To draw a continuous density, each electron cloud is given a $\cos^2$ profile of half-width 0.035 nm and each cation core one of 0.020 nm. At $+u_0$ the ions carry static charges $\pm1.814e$. Cutting just before the cation gives

$$P_{\rm cell}=-\frac{1.814}{2}\times\frac{0.175}{0.25}\times246.5\approx-156.5\ \mu{\rm C/cm^2},$$

whereas the anion–cation cell gives $+67.1$. Over all cuts the values run from $-158.2$ to $+68.8$. They slightly overshoot the two plateaus because a moving cut meets the negative rim of the cation's cloud before and after its positive core; the size of the overshoot depends on the assumed profile.

The Wannier centres at $\pm u_0$ are 0.18059 and 0.06941 nm. With equation (4), the spontaneous polarization relative to the symmetric state, whose centre is at $a/2$, is

$$P(u_0)-P(0)=-246.5\times\frac{0.18059-0.125}{0.25}\approx-54.8\ \mu{\rm C/cm^2}.$$

It is negative because the negative ion moved up. In the ionic limit $\Delta\to\infty$ the centre sits on the anion, and the result would be $-246.5\times0.05/0.25=-49.3$.

The subtraction matters. Inversion sends $P$ to $-P$, so a centrosymmetric crystal needs only $2P$ to be a multiple of the quantum. Here $P(0)$ is half a quantum, 123.2 μC/cm², and not zero. The values of $P(\pm u_0)$ nearest zero are $\pm68.4$: taken raw, they have the wrong sign and size for the short displacement through $u=0$.

Switching from $+u_0$ to $-u_0$ along that short path changes $P$ by $+109.6$ μC/cm². The fixed cation–anion cell gives $+89.4$. The missing part, $20.2$, is the charge through the cell boundary, as equation (1) requires. This was tested by solving the time-dependent Schrödinger equation while the anion moved smoothly for 60 fs: the integrated total current gave 109.61 against 109.62 from the Berry phase, and the boundary current alone gave 20.17.

The equal-density pair has $P=\pm113.2$ μC/cm², a difference of 20.2 in magnitude modulo the quantum. The agreement with the boundary charge follows from equation (3): $n_B$ is the same at $\pm u_0$, and both numbers are the change in $\xi$.

## Two paths between the same states

The anion can also move up from $+u_0$, pass through the cation plane, and stop at $a-u_0$. This is the same crystal as at $-u_0$, with the anions relabelled. Raising $u$ by $a$ multiplies $h$ by $e^{-ika}$, so $\chi'$ falls by $a$. By equation (6), $\xi$ rises by $an_A$, while $n_Bb$ rises by $an_B$. The centre rises by exactly $a$, continuously, because the gap never closes. Hence

$$\Delta P_{\rm long}=109.6-246.5=-136.9\ \mu{\rm C/cm^2}.$$

The integrated current along this path gave $-136.86$. The initial and final densities are the same as for the short path, but the wire carries a different charge of opposite sign. Half of this change, 68.4 in magnitude, is what the raw values nearest zero describe. The Berry phase of the end states supplies the set of possible changes; the path selects one. Which path a crystal takes depends on energy barriers, which this model does not contain.

## The model beside a real film

For ferroelectric HfO₂, electronic-structure calculations give a spontaneous polarization of roughly 50 μC/cm² for the short path, close to the model's 54.8; this partly reflects the choice of $u_0$ and $A$. Measured remanent values of polycrystalline films are often roughly 10 to 30 μC/cm². One assumption that such films break is that of a single orientation. If polar axes were randomly oriented and every grain switched fully, the mean of $|\cos\vartheta|$ over directions, $\int_0^1\mu\,d\mu=\tfrac12$, would reduce 54.8 to about 27.

The zero-field condition also needs care. With rough relative permittivity $\varepsilon_r=25$, an unscreened film has $E=-P/\varepsilon_0\varepsilon_r$, about 25 MV/cm in magnitude, far above a rough breakdown field of 4 MV/cm. For short-circuited electrodes with total screening length $\ell$ and film thickness $d$, the voltages add to zero:

$$Ed+\frac{\ell}{\varepsilon_0}(P+\varepsilon_0\varepsilon_rE)=0
\quad\Rightarrow\quad
E=-\frac{P\ell}{\varepsilon_0(d+\varepsilon_r\ell)} .$$

For $d=10$ nm and a rough $\ell=0.02$ nm, this is 1.2 MV/cm, and the linear response lowers $|P|$ by 2.5 μC/cm², about 5 percent. The field is nearly proportional to $\ell$: for $\ell=0.05$ nm it is 2.75 MV/cm and the response about 11 percent. This estimate assumes that the film does not switch back. The residual field is comparable to the coercive fields of such films, roughly 1 to 2 MV/cm, and the model does not describe that stability. A drive field of 2 MV/cm adds a response of 4.3 μC/cm² while it is applied.

Other estimated corrections are smaller. Hopping larger by 20 percent raises $|P|$ by 1.7 μC/cm²; a rough vibration amplitude of 0.01 nm and a transverse modulation of 0.5 eV in $\Delta$ each change it by about 0.2. At 2 MV/cm the potential falls by the gap over 30 nm, more than the film thickness, so elastic band-to-band tunnelling inside the film is closed. Thermal carriers across the gap at 400 K and tunnelling from ideal electrodes (rough barrier 2 eV, mass $0.2\,m_e$, field 2 MV/cm) during 1 μs are negligible. The tunnelling charge is exponentially sensitive to these inputs and is not negligible for a barrier of 1.5 eV, a mass of $0.1\,m_e$ and about 3 MV/cm. Leakage through defects is not included. Nor are the other oxygens and the electron interaction, whose effects have not been sized.

The changes in hopping, vibration and on-site energy alter the value of $P$, not its definition. Tunnelling and leakage are different: they add charge to the wire that is not a change of $P$, and it must be subtracted from a measurement. If the gap closes along the path, insulating end states still define $P$ modulo the quantum, but their Berry phases no longer predict the charge through the wire: the filled band does not evolve adiabatically, and the transported charge depends on the speed and on scattering. The numerical output lists the computed polarizations and the estimated corrections.

## Numbers as computed

```
repeat a: 0.25 nm
area per chain A: 0.13 nm2
anion displacement u0: 0.05 nm
on-site energy DELTA: 2.70 eV
hopping prefactor T0: 2.50 eV
hopping range S: 0.10 nm
orbital cloud half-width: 0.035 nm
cation core half-width: 0.020 nm
gap at u0: 6.02 eV
smallest gap on full path: 5.40 eV
static ionic charge at u0: 1.8142 e
anion Born charge at u=0: -2.324 e
polarization quantum 2e/A: 246.49 uC/cm2
cell dipole/volume, minimum over cuts: -158.23 uC/cm2
cell dipole/volume, maximum over cuts: 68.80 uC/cm2
cell dipole/volume, average magnitude: 0.0000 uC/cm2
cell dipole/volume, cation-anion cell: -156.52 uC/cm2
cell dipole/volume, anion-cation cell: 67.08 uC/cm2
Wannier centre at +u0: 0.18059 nm
Wannier centre at -u0: 0.06941 nm
Berry P(+u0), value nearest zero: 68.43 uC/cm2
Berry P(-u0), value nearest zero: -68.43 uC/cm2
Berry |P(0)|, half quantum: 123.24 uC/cm2
open chain P, cation first: -178.05 uC/cm2
open chain P, anion first: 68.43 uC/cm2
equal-density pair, largest density difference: 1.4e-14 e/nm
equal-density pair, first P: 113.15 uC/cm2
equal-density pair, second P: -113.15 uC/cm2
equal-density pair, P difference mod quantum: -20.18 uC/cm2
spontaneous P(u0)-P(0), short path: -54.81 uC/cm2
switching +u0 to -u0, short path, Berry: 109.62 uC/cm2
same, integrated current: 109.61 uC/cm2
switching through cation plane, Berry: -136.87 uC/cm2
same, integrated current: -136.86 uC/cm2
fixed-cell dipole change, short path: 89.44 uC/cm2
charge through cell boundary, short path: 20.17 uC/cm2
rough film thickness: 10 nm
rough drive field: 2.0 MV/cm
rough relative permittivity: 25 
linear dielectric response at drive: 4.25 uC/cm2
drive / rough breakdown field: 0.50 
open-circuit depolarizing field: 24.76 MV/cm
rough total electrode screening length: 0.02 nm
residual field with electrodes: 1.18 MV/cm
response to residual field: 2.51 uC/cm2
interband tunnelling length at drive: 30.1 nm
rough electrode barrier: 2.0 eV
rough tunnelling mass: 0.2 m_e
electrode tunnelling charge in 1 us: 2.7e-12 uC/cm2
temperature of use: 400 K
thermal factor exp(-gap/2kT): 1.1e-38 
rough rms anion vibration: 0.01 nm
P shift from vibration: 0.183 uC/cm2
transverse on-site modulation: 0.5 eV
P shift from transverse dispersion: -0.157 uC/cm2
P shift from 20 percent larger hopping: -1.70 uC/cm2
```
